**Dipole error of adsorption energies on a polar slab**

For rigid dipoles in a periodic cell of volume $V$, the uncorrected adsorption energy is in error by $\delta=-(2\pi/V)(p_a^2+2p_sp_a)$ in Hartree atomic units, where $p_s$ is the normal dipole of the bare slab and $p_a$ the dipole added by the adsorbate. The program models a Janus layer and upright water by Gaussian charges, and compares reciprocal-space energies of the repeated slab with real-space pair sums for the isolated one. It asserts agreement with the formula within $10^{-7}$ hartree for five adsorbate dipoles and three cell lengths, including the zero at $p_a=-2p_s$ and points on both sides of it. It also asserts the artificial vacuum field, and compares the formula for polarizable layers with a finite-difference solution of Poisson's equation. For the rough example values and a 2 nm cell length, the error is −22.7 meV with the water dipole parallel to that of the layer and +7.3 meV with it opposed. Linear polarization changes these values to −31.2 and +9.8 meV, leaving the signs unchanged. Charge transfer between water and layer is not computed.

## Check in Python

```python
# Result under test (Hartree atomic units): a rigid neutral slab with normal
# dipole p, repeated with period L along z (area A, volume V = A L), has
#     E_periodic - E_isolated = -2 pi p^2 / V,
# so the uncorrected adsorption energy is in error by
#     delta = -(2 pi / V) (p_a^2 + 2 p_s p_a),
# p_s = dipole of the bare slab, p_a = dipole added by the adsorbate.
# delta is positive when p_a opposes p_s and |p_a| < 2 |p_s|.
# Charges are Gaussians of standard deviation WIDTH; lengths in bohr inside.
import numpy as np
from scipy import constants as const
from scipy.special import erf

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
DEBYE = (1e-21 / const.c) / (const.e * BOHR_NM * 1e-9)   # one debye in e bohr
MEV = 1000 * HARTREE_EV
FIELD_MV_CM = HARTREE_EV / BOHR_NM * 10
WIDTH = 1.0

# Inputs: rough typical values for water on a Janus MoSSe monolayer
lattice_nm, repeat, length_nm = 0.325, 3, 2.0
step_volt, water_debye = 0.8, 1.8
thickness_nm, epsilon_layer, gap_ev = 0.6, 7.0, 1.6
water_polarizability_nm3, temperature = 0.00145, 300.0
sheet_gap_nm, oxygen_height_nm = 0.33, 0.50
hydrogen_rise_nm, hydrogen_side_nm = 0.0586, 0.0757

side = repeat * lattice_nm / BOHR_NM
a1 = side * np.array([1.0, 0.0])
a2 = side * np.array([0.5, np.sqrt(3) / 2])
area = a1[0] * a2[1]
length = length_nm / BOHR_NM
p_s = step_volt / HARTREE_EV * area / (4 * np.pi)
p_w = water_debye * DEBYE

# In-plane lattice vectors inside a large disc, for real-space sums
n = np.arange(-75, 76)
i1, i2 = np.meshgrid(n, n, indexing="ij")
plane = i1.reshape(-1, 1) * a1 + i2.reshape(-1, 1) * a2
plane = plane[np.hypot(plane[:, 0], plane[:, 1]) < 60 * side]
disc_radius = np.sqrt(len(plane) * area / np.pi)


def make_layer():
    """Two oppositely charged atomic planes with total dipole p_s."""
    half = sheet_gap_nm / BOHR_NM / 2
    charge = p_s / (repeat**2 * 2 * half)
    q, r = [], []
    for i in range(repeat):
        for j in range(repeat):
            xy = (i * a1 + j * a2) / repeat
            for s in (1, -1):
                q.append(s * charge)
                r.append([xy[0], xy[1], s * half])
    return np.array(q), np.array(r)


def make_water(moment):
    """Upright three-charge molecule with normal dipole 'moment'."""
    rise = hydrogen_rise_nm / BOHR_NM
    x = hydrogen_side_nm / BOHR_NM
    z = oxygen_height_nm / BOHR_NM
    qh = abs(moment) / (2 * rise)
    zh = z + np.sign(moment) * rise
    return (np.array([-2 * qh, qh, qh]),
            np.array([[0, 0, z], [x, 0, zh], [-x, 0, zh]]))


def join(first, second):
    return (np.concatenate([first[0], second[0]]),
            np.vstack([first[1], second[1]]))


def periodic_energy(system, cell_length):
    """Reciprocal-space energy per cell, zero wave vector left out."""
    q, r = system
    b = 2 * np.pi * np.linalg.inv(np.array([a1, a2])).T
    cut = 6.0 / WIDTH
    m = int(cut * side / (2 * np.pi)) + 2
    mz = int(cut * cell_length / (2 * np.pi)) + 1
    h, k, l = np.meshgrid(np.arange(-m, m + 1), np.arange(-m, m + 1),
                          np.arange(-mz, mz + 1), indexing="ij")
    xy = h.reshape(-1, 1) * b[0] + k.reshape(-1, 1) * b[1]
    g = np.column_stack([xy, l.ravel() * 2 * np.pi / cell_length])
    g2 = np.sum(g**2, axis=1)
    keep = (g2 > 1e-12) & (g2 < cut**2)
    g, g2 = g[keep], g2[keep]
    s = np.exp(-1j * (g @ r.T)) @ q
    total = np.sum(np.abs(s)**2 * np.exp(-g2 * WIDTH**2) / g2)
    return 2 * np.pi / (area * cell_length) * total


def isolated_energy(system):
    """Real-space pair sum for one laterally periodic slab, plus far tail."""
    q, r = system
    total = 0.0
    for i in range(len(q)):
        for j in range(i, len(q)):
            d = r[i] - r[j]
            dist = np.sqrt((plane[:, 0] + d[0])**2
                           + (plane[:, 1] + d[1])**2 + d[2]**2)
            dist = np.maximum(dist, 1e-9)
            pair = np.sum(erf(dist / (2 * WIDTH)) / dist)
            total += (0.5 if i == j else 1.0) * q[i] * q[j] * pair
    return total + np.pi * (q @ r[:, 2])**2 / (area * disc_radius)


def rigid_error(slab, added, cell_length=length):
    return (-2 * np.pi / (area * cell_length)
            * (added**2 + 2 * slab * added))


def polarizable_error(slab, added, x_slab, x_added, prefactor):
    """prefactor = 2 pi / V; x = 4 pi (polarizability) / V of each part."""
    return -prefactor * ((slab + added)**2 / (1 - x_slab - x_added)
                         - slab**2 / (1 - x_slab))


# Direct energies against the formulas
layer = make_layer()
iso_layer = isolated_energy(layer)
per_layer = {f: periodic_energy(layer, f * length) for f in (1.0, 1.5, 2.0)}
tol = 1e-7   # hartree; covers lateral image terms and the finite disc
for f, e in per_layer.items():
    assert abs(e - iso_layer + 2 * np.pi * p_s**2 / (area * f * length)) < tol

moments = {"up": p_w, "down": -p_w, "half": -0.5 * p_s,
           "zero": -2 * p_s, "beyond": -2.5 * p_s}
direct, iso_cov, per_cov = {}, {}, {}
worst = 0.0
for name, moment in moments.items():
    covered = join(layer, make_water(moment))
    iso_cov[name] = isolated_energy(covered)
    for f in per_layer:
        per_cov[name, f] = periodic_energy(covered, f * length)
        err = (per_cov[name, f] - per_layer[f]) - (iso_cov[name] - iso_layer)
        direct[name, f] = err
        miss = abs(err - rigid_error(p_s, moment, f * length))
        worst = max(worst, miss)
        assert miss < tol
assert direct["down", 1.0] > 0 and direct["half", 1.0] > 0
assert direct["up", 1.0] < 0 and direct["beyond", 1.0] < 0
assert abs(direct["zero", 1.0]) < tol

# Nonpolar slab, and molecular reference taken in the same cell
nonpolar, same_cell = {}, {}
for name in ("up", "down"):
    water = make_water(moments[name])
    nonpolar[name] = periodic_energy(water, length) - isolated_energy(water)
    assert abs(nonpolar[name] - rigid_error(0.0, moments[name])) < tol
    same_cell[name] = direct[name, 1.0] - nonpolar[name]
    cross = -4 * np.pi * p_s * moments[name] / (area * length)
    assert abs(same_cell[name] - cross) < tol
bias = direct["up", 1.0] - direct["down", 1.0]
assert abs(bias + 8 * np.pi * p_s * p_w / (area * length)) < tol

# Artificial vacuum field read from the plane-averaged periodic potential
q_up, r_up = join(layer, make_water(p_w))
kz = 2 * np.pi * np.arange(1, 60) / length
s_k = np.exp(-1j * np.outer(kz, r_up[:, 2])) @ q_up


def mean_potential(z):
    wave = np.real(s_k * np.exp(1j * kz * z))
    return (8 * np.pi / (area * length)
            * np.sum(wave * np.exp(-(kz * WIDTH)**2 / 2) / kz**2))


z1, z2 = 1.0 / BOHR_NM, 1.3 / BOHR_NM
field = -(mean_potential(z2) - mean_potential(z1)) / (z2 - z1)
field_formula = 4 * np.pi * (p_s + p_w) / (area * length)
assert abs(field / field_formula - 1) < 1e-6

# Polarizable layers: finite-difference Poisson equation per unit area
nodes = 400
mesh = length / nodes


def solve_layers(charge, eps, periodic):
    """Energy per area and potential step; last face closes the cell."""
    c = eps / mesh
    if not periodic:
        c = c.copy()
        c[-1] = 0.0
    k = np.zeros((nodes, nodes))
    for i in range(nodes):
        j = (i + 1) % nodes
        k[i, i] += c[i]
        k[j, j] += c[i]
        k[i, j] -= c[i]
        k[j, i] -= c[i]
    phi = np.zeros(nodes)
    phi[1:] = np.linalg.solve(k[1:, 1:], 4 * np.pi * charge[1:])
    return 0.5 * charge @ phi, phi[-1] - phi[0]


eps_s, eps_a = np.ones(nodes), np.ones(nodes)
eps_s[60:180], eps_a[220:260] = epsilon_layer, 1.5
rho_s, rho_a = np.zeros(nodes), np.zeros(nodes)
rho_s[90], rho_s[150] = -0.004, 0.004
rho_a[225], rho_a[255] = 0.001, -0.001
u_s_per, _ = solve_layers(rho_s, eps_s, True)
u_s_iso, step_s = solve_layers(rho_s, eps_s, False)
u_a_iso, step_a = solve_layers(rho_a, eps_a, False)
eps_both = eps_s * eps_a
u_b_per, _ = solve_layers(rho_s + rho_a, eps_both, True)
u_b_iso, step_b = solve_layers(rho_s + rho_a, eps_both, False)
assert abs(step_b - step_s - step_a) < 1e-8 * abs(step_s)
fd_error = (u_b_per - u_s_per) - (u_b_iso - u_s_iso)
fd_formula = polarizable_error(
    step_s / (4 * np.pi), step_a / (4 * np.pi),
    120 / nodes * (1 - 1 / epsilon_layer), 40 / nodes * (1 - 1 / 1.5),
    2 * np.pi / length)
assert abs(fd_error / fd_formula - 1) < 1e-6

# Size of neglected effects for the example
volume = area * length
x_layer = thickness_nm / length_nm * (1 - 1 / epsilon_layer)
alpha = water_polarizability_nm3 / BOHR_NM**3
x_water = 4 * np.pi * alpha / volume
soft = {s: polarizable_error(p_s, moments[s], x_layer, x_water,
                             2 * np.pi / volume) for s in ("up", "down")}
dist = np.hypot(plane[:, 0], plane[:, 1])
cube_sum = (np.sum(dist[dist > 1e-9]**-3.0)
            + 2 * np.pi / (area * disc_radius))
depolar = alpha * cube_sum
shift_depolar = (rigid_error(p_s, -p_w / (1 + depolar))
                 - rigid_error(p_s, -p_w))
soft_field = field / (1 - x_layer - x_water)
tilt_ev = (soft_field * thickness_nm / BOHR_NM / epsilon_layer) * HARTREE_EV
thermal_mev = const.k * temperature / const.e * 1000
cosines, weights = np.polynomial.legendre.leggauss(12)
rotating = 0.5 * np.sum(weights * rigid_error(p_s, p_w * cosines))
assert abs(rotating - rigid_error(0.0, p_w) / 3) < 1e-12
margin = abs(p_s) - abs(p_s - p_w)
assert soft["down"] > 0 and margin > 0 and tilt_ev < gap_ev

print("INPUTS (rough typical values, water on Janus MoSSe)")
print(f"lattice constant             {lattice_nm:.3f} nm")
print(f"lateral repeat               {repeat} x {repeat}")
print(f"cell length L                {length_nm:.1f} nm")
print(f"potential step of layer      {step_volt:.1f} V")
print(f"water dipole                 {water_debye:.1f} D")
print(f"layer thickness              {thickness_nm:.1f} nm")
print(f"layer permittivity (normal)  {epsilon_layer:.1f}")
print(f"band gap                     {gap_ev:.1f} eV")
print(f"water polarizability         {water_polarizability_nm3:.5f} nm^3")
print(f"temperature                  {temperature:.0f} K")
print("CELL AND DIPOLES")
print(f"cell area A                  {area * BOHR_NM**2:.4f} nm^2")
print(f"cell volume V                {volume * BOHR_NM**3:.4f} nm^3")
print(f"layer dipole p_s             {p_s / DEBYE:.3f} D")
print(f"total dipole, water up       {(p_s + p_w) / DEBYE:.3f} D")
print(f"total dipole, water down     {(p_s - p_w) / DEBYE:.3f} D")
print(f"2 pi/V per squared debye     "
      f"{2 * np.pi / volume * DEBYE**2 * MEV:.3f} meV/D^2")
print("ERROR OF UNCORRECTED ADSORPTION ENERGY (direct sums)")
print(f"nonpolar layer               {nonpolar['up'] * MEV:+.2f} meV")
print(f"cross term, water up         {same_cell['up'] * MEV:+.2f} meV")
print(f"cross term, water down       {same_cell['down'] * MEV:+.2f} meV")
for s in ("up", "down"):
    for f in per_layer:
        print(f"water {s:4s}, L = {f * length_nm:.1f} nm       "
              f"{direct[s, f] * MEV:+.2f} meV")
print(f"water down, L = {length_nm:.1f} nm       "
      f"{direct['down', 1.0]:+.3e} hartree")
print(f"formula, water up            {rigid_error(p_s, p_w) * MEV:+.2f} meV")
print(f"formula, water down          {rigid_error(p_s, -p_w) * MEV:+.2f} meV")
print(f"largest formula-direct gap   {worst * MEV:.1e} meV")
print(f"error at p_a = -2 p_s        {direct['zero', 1.0] * MEV:+.1e} meV")
print(f"spurious up-minus-down       {bias * MEV:+.2f} meV")
true_bias = (iso_cov["up"] - iso_cov["down"]) * MEV
print(f"isolated up-minus-down       {true_bias:+.1e} meV")
print(f"artificial field, water up   {field * FIELD_MV_CM:.2f} MV/cm")
print("NEGLECTED EFFECTS")
print(f"x of layer                   {x_layer:.3f}")
print(f"x of water                   {x_water:.4f}")
print(f"polarizable error, up        {soft['up'] * MEV:+.2f} meV")
print(f"polarizable error, down      {soft['down'] * MEV:+.2f} meV")
print(f"water-water depolarization   {100 * depolar:.2f} percent")
print(f"its shift of error, down     {shift_depolar * MEV:+.3f} meV")
print(f"polarizable field, up        {soft_field * FIELD_MV_CM:.2f} MV/cm")
print(f"band tilt across layer, up   {tilt_ev:.3f} eV")
print(f"thermal energy               {thermal_mev:.2f} meV")
print(f"spurious Boltzmann factor    "
      f"{np.exp(abs(bias) * MEV / thermal_mev):.2f}")
print(f"error, freely turning water  {rotating * MEV:+.2f} meV")
print(f"extra dipole undoing reversal {margin / DEBYE:.2f} D")
print("no test failed")
```

It prints:

```
INPUTS (rough typical values, water on Janus MoSSe)
lattice constant             0.325 nm
lateral repeat               3 x 3
cell length L                2.0 nm
potential step of layer      0.8 V
water dipole                 1.8 D
layer thickness              0.6 nm
layer permittivity (normal)  7.0
band gap                     1.6 eV
water polarizability         0.00145 nm^3
temperature                  300 K
CELL AND DIPOLES
cell area A                  0.8233 nm^2
cell volume V                1.6465 nm^3
layer dipole p_s             1.748 D
total dipole, water up       3.548 D
total dipole, water down     -0.052 D
2 pi/V per squared debye     2.382 meV/D^2
ERROR OF UNCORRECTED ADSORPTION ENERGY (direct sums)
nonpolar layer               -7.72 meV
cross term, water up         -14.99 meV
cross term, water down       +14.99 meV
water up  , L = 2.0 nm       -22.71 meV
water up  , L = 3.0 nm       -15.14 meV
water up  , L = 4.0 nm       -11.35 meV
water down, L = 2.0 nm       +7.27 meV
water down, L = 3.0 nm       +4.85 meV
water down, L = 4.0 nm       +3.64 meV
water down, L = 2.0 nm       +2.673e-04 hartree
formula, water up            -22.71 meV
formula, water down          +7.27 meV
largest formula-direct gap   1.2e-03 meV
error at p_a = -2 p_s        -7.9e-04 meV
spurious up-minus-down       -29.98 meV
isolated up-minus-down       -1.6e-01 meV
artificial field, water up   8.12 MV/cm
NEGLECTED EFFECTS
x of layer                   0.257
x of water                   0.0111
polarizable error, up        -31.18 meV
polarizable error, down      +9.79 meV
water-water depolarization   1.73 percent
its shift of error, down     +0.005 meV
polarizable field, up        11.09 MV/cm
band tilt across layer, up   0.095 eV
thermal energy               25.85 meV
spurious Boltzmann factor    3.19
error, freely turning water  -2.57 meV
extra dipole undoing reversal 1.70 D
no test failed
```
